# Quantum capacitance of a one-dimensional subband at finite temperature: a numerical check

```python
"""Quantum capacitance of a one-dimensional parabolic subband at temperature T.

Result under test, per unit length, spin degeneracy 2, one valley:
    C_Q = e^2 dn/dmu = (e^2 N / kT) F_{-3/2}(mu/kT),
    N = sqrt(2 m kT / pi) / hbar,   F_j(eta) = -Li_{j+1}(-exp(eta)).
mu: Fermi level measured from the subband edge; n: electrons per length;
m: subband mass. Energies in eV, lengths in nm, capacitances in fF/um.
The reference side sums Fermi occupations directly on a grid of k.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, j0, j1, jn_zeros

mp.mp.dps = 30
KB = sc.k / sc.e                                        # eV/K
HB2M0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18         # eV nm^2
TO_FF = sc.e * 1e18             # dn/dmu in 1/(nm eV) -> fF/um
EPS0 = sc.epsilon_0 * 1e9       # fF/um

# Rough typical parameters of an InAs gate-all-around wire
bulk_mass, gap = 0.023, 0.35
radius, t_ins = 6.0, 4.0
eps_ins, eps_wire = 15.0, 15.0
mobility = 3000.0               # cm^2/Vs
length, drain_bias = 100.0, 0.3
temps = (300.0, 77.0, 4.2)


def kane_energy(gamma, mass=bulk_mass, eg=gap):
    """Solve E(1 + alpha E) = gamma, E from the bulk band edge."""
    alpha = (1 - mass)**2 / eg
    return (np.sqrt(1 + 4 * alpha * gamma) - 1) / (2 * alpha)


def subband_mass(bessel_zero, mass=bulk_mass, eg=gap):
    alpha = (1 - mass)**2 / eg
    gamma = HB2M0 / mass * (bessel_zero / radius)**2
    return mass * np.sqrt(1 + 4 * alpha * gamma)


zero1, zero2 = jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]
a_bulk = HB2M0 / bulk_mass
edge1 = kane_energy(a_bulk * (zero1 / radius)**2)
edge2 = kane_energy(a_bulk * (zero2 / radius)**2)
m_sub = subband_mass(zero1)
a_sub = HB2M0 / m_sub           # hbar^2/(2m) of the subband

# Direct reference: sums over a fixed k grid
DK = 2e-4
k_grid = np.arange(-3.0, 3.0, DK)
parabola = a_sub * k_grid**2


def density_direct(mu, T, levels=parabola):
    return DK / np.pi * np.sum(expit((mu - levels) / (KB * T)))


def cap_direct(mu, T, levels=parabola):
    x = (mu - levels) / (KB * T)
    return TO_FF * DK / np.pi * np.sum(expit(x) * expit(-x)) / (KB * T)


# Derived formulas
def fermi(j, eta):
    z = -mp.exp(mp.mpf(float(eta)))
    return float(-mp.re(mp.polylog(mp.mpf(j) + 1, z)))


def n_scale(T):
    return np.sqrt(KB * T / (np.pi * a_sub))


def density_formula(mu, T):
    return n_scale(T) * fermi(-0.5, mu / (KB * T))


def cap_formula(mu, T):
    return TO_FF * n_scale(T) / (KB * T) * fermi(-1.5, mu / (KB * T))


def dos(E):
    return 1 / (np.pi * np.sqrt(a_sub * E))


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# Density of states against an explicit count on a long ring
ring = 2e7
j_states = np.arange(1, 700000)
ring_levels = a_sub * (2 * np.pi * j_states / ring)**2
count = 4 * np.sum((ring_levels > 0.020) & (ring_levels <= 0.021))
assert close(count / ring / 0.001, dos(0.0205), 1e-3)

# Density and capacitance, including a finite difference in mu
for T in temps:
    kT = KB * T
    for eta in (-6.0, -1.0, 0.0, 0.7, 3.0, 12.0):
        mu = eta * kT
        assert close(density_direct(mu, T), density_formula(mu, T), 1e-8)
        d = 1e-3 * kT
        slope = (density_direct(mu + d, T) - density_direct(mu - d, T)) / (2*d)
        assert close(TO_FF * slope, cap_formula(mu, T), 1e-5)
        energy_int = quad(
            lambda E: expit((mu - E) / kT) * expit((E - mu) / kT) / kT,
            0, max(mu, 0) + 40 * kT, weight='alg', wvar=(-0.5, 0),
            limit=200)[0]
        value = TO_FF * energy_int / (np.pi * np.sqrt(a_sub))
        assert close(value, cap_formula(mu, T), 1e-6)

# Edge constant, peak position and growth of the peak on cooling
edge_const = float((1 - mp.mpf(2)**1.5) * mp.zeta(-0.5))
eta_peak = brentq(lambda x: fermi(-2.5, x), 0.0, 4.0)
f_peak = fermi(-1.5, eta_peak)
direct_peaks = []
for T in temps:
    kT = KB * T
    assert close(cap_direct(0, T), TO_FF * n_scale(T) / kT * edge_const, 1e-8)
    best = minimize_scalar(lambda x: -cap_direct(x * kT, T), bounds=(0, 4),
                           method='bounded', options={'xatol': 1e-8})
    assert abs(best.x - eta_peak) < 1e-4
    direct_peaks.append(-best.fun)
assert close(direct_peaks[2] / direct_peaks[0], np.sqrt(300 / 4.2), 1e-7)

# Degenerate and nondegenerate limits
kT77 = KB * 77
excess = cap_direct(40 * kT77, 77) / (TO_FF * dos(40 * kT77)) - 1
assert close(excess, np.pi**2 / 8 / 40**2, 0.01)
ratio = cap_direct(-8 * kT77, 77) * kT77 / (
    TO_FF * density_direct(-8 * kT77, 77))
assert abs(ratio - 1) < 1e-3

# Area under the smeared curve against the zero-temperature area
mu_top = 0.3
mu_axis = np.linspace(-0.2, mu_top, 2501)
curve = np.array([cap_direct(m, 77) for m in mu_axis])
area = np.sum((curve[1:] + curve[:-1]) / 2) * (mu_axis[1] - mu_axis[0])
area_zero = TO_FF * 2 * np.sqrt(mu_top / a_sub) / np.pi
deficit = 1 - area / area_zero
assert close(deficit, np.pi**2 / 24 * (kT77 / mu_top)**2, 0.02)


# An integrable edge is removed by the thermal kernel; a 1/E edge is not
def strip(power, low, high):
    """Part of the thermal average from low < E/kT < high, mu at the edge."""
    return quad(lambda u: np.exp(u * (1 - power)) * expit(np.exp(u))
                * expit(-np.exp(u)), np.log(low), np.log(high))[0]


assert strip(0.5, 1e-8, 1e-4) < 0.5 * np.sqrt(1e-4)
assert strip(0.5, 1e-12, 1e-8) < 0.5 * np.sqrt(1e-8)
assert close(strip(1.0, 1e-8, 1e-4), np.log(1e4) / 4, 1e-4)
assert close(strip(1.0, 1e-12, 1e-8), np.log(1e4) / 4, 1e-4)
kT = KB * 300
near_share = strip(0.5, 1e-14, 0.001 / kT) / strip(0.5, 1e-14, 40)

# Gate equation solved numerically against capacitors in series
c_ins = 2 * np.pi * EPS0 * eps_ins / np.log(1 + t_ins / radius)
mu_pk = eta_peak * kT
c_pk = cap_formula(mu_pk, 300)
n_pk = density_formula(mu_pk, 300)
c_gate = 1 / (1 / c_ins + 1 / c_pk)
v_center = mu_pk + TO_FF * n_pk / c_ins


def charge_at(v_gate):
    root = brentq(lambda m: m + TO_FF * density_direct(m, 300) / c_ins
                  - v_gate, -0.5, 0.5, xtol=1e-14)
    return TO_FF * density_direct(root, 300)


dv = 1e-4
gate_slope = (charge_at(v_center + dv) - charge_at(v_center - dv)) / (2 * dv)
assert close(gate_slope, c_gate, 1e-4)

# Kane subband: curvature at its edge, then nonparabolicity and subband 2
k_small = 0.005
rise = kane_energy(a_bulk * ((zero1 / radius)**2 + k_small**2)) - edge1
assert close(rise / k_small**2, a_sub, 1e-3)
kane1 = kane_energy(a_bulk * ((zero1 / radius)**2 + k_grid**2)) - edge1
kane2 = kane_energy(a_bulk * ((zero2 / radius)**2 + k_grid**2)) - edge1
nonpar = cap_direct(mu_pk, 300, kane1) / c_pk - 1
second = 2 * cap_direct(mu_pk, 300, kane2) / c_pk   # two angular states

# Lifetime broadening: each level becomes a Lorentzian of half width hw
tau = mobility * 1e-4 * m_sub * sc.m_e / sc.e
full_width = sc.hbar / tau / sc.e
hw = full_width / 2


def cap_broadened(mu, T):
    x = np.linspace(-40, 40, 8001)
    g = np.real(1 / np.sqrt(mu + KB * T * x + 1j * hw))
    weight = expit(x) * expit(-x)
    return TO_FF * np.sum(g * weight) * (x[1] - x[0]) / (
        np.pi * np.sqrt(a_sub))


theta = (np.arange(2000) + 0.5) * np.pi / 2000 - np.pi / 2
convolved = np.mean([cap_direct(mu_pk + hw * np.tan(t), 300) for t in theta])
assert close(convolved, cap_broadened(mu_pk, 300), 1e-3)
broad_peaks = []
for T in temps:
    fit = minimize_scalar(lambda m: -cap_broadened(m, T),
                          bounds=(-2 * hw, 4 * KB * T + 4 * hw),
                          method='bounded', options={'xatol': 1e-7})
    broad_peaks.append(-fit.fun)
thermal_width = 4 * np.arccosh(np.sqrt(2))      # full width / kT
x_half = thermal_width / 2
assert close(expit(x_half) * expit(-x_half), 0.125, 1e-10)
T_cross = full_width / (thermal_width * KB)


# Charge sits inside the wire: series capacitance of the wire body
def enclosed(s):
    return s**2 * (j0(zero1 * s)**2 + j1(zero1 * s)**2) / j1(zero1)**2


part = quad(lambda s: s * j0(zero1 * s)**2, 0, 0.6)[0]
whole = quad(lambda s: s * j0(zero1 * s)**2, 0, 1)[0]
assert close(enclosed(0.6), part / whole, 1e-8)
body_int = quad(lambda s: enclosed(s)**2 / s, 0, 1)[0]
c_body = 2 * np.pi * EPS0 * eps_wire / body_int
c_gate_body = 1 / (1 / c_ins + 1 / c_pk + 1 / c_body)

# Closed ends, ballistic drain bias, Coulomb energy, gap and mass when cold
box_levels = a_sub * (np.pi * np.arange(1, 2000) / length)**2
xb = (mu_pk - box_levels) / kT
c_box = TO_FF * 2 / length * np.sum(expit(xb) * expit(-xb)) / kT
c_bias = (c_pk + cap_formula(mu_pk - drain_bias, 300)) / 2
coulomb = sc.e * n_pk * 1e9 / (4 * np.pi * sc.epsilon_0 * eps_wire)
cold_mass = subband_mass(zero1, 0.026, 0.41)

print(f"bulk mass {bulk_mass} m0, gap {gap} eV (rough)")
print(f"wire radius {radius} nm, insulator {t_ins} nm")
print(f"relative permittivity: insulator {eps_ins}, wire {eps_wire}")
print(f"subband 1 edge above bulk edge: {edge1*1e3:.1f} meV")
print(f"subband 2 above subband 1: {(edge2-edge1)*1e3:.1f} meV")
print(f"subband mass: {m_sub:.4f} m0")
print(f"F_-3/2 at edge: {edge_const:.5f}")
print(f"peak: eta = {eta_peak:.4f}, F_-3/2 = {f_peak:.5f}")
for T, broad in zip(temps, broad_peaks):
    scale = TO_FF * n_scale(T) / (KB * T)
    print(f"T = {T} K: kT = {KB*T*1e3:.4f} meV")
    print(f"  N = {n_scale(T)*1e3:.3f} /um, e^2N/kT = {scale:.4f} fF/um")
    print(f"  C_Q at edge: {cap_formula(0, T):.4f} fF/um")
    print(f"  C_Q peak: {scale*f_peak:.4f} fF/um at "
          f"{eta_peak*KB*T*1e3:.3f} meV")
    print(f"  peak with lifetime broadening: {broad:.4f} fF/um")
print("C_Q in fF/um at T = 300, 77, 4.2, 0 K:")
for mu in (-0.05, 0.0001, 0.001, 0.01, 0.1):
    row = [cap_formula(mu, T) for T in temps]
    for T, value in zip(temps, row):
        assert abs(value - cap_direct(mu, T)) < 1e-7
    row.append(TO_FF * dos(mu) if mu > 0 else 0.0)
    print(f"  mu = {mu*1e3:g} meV: " + ", ".join(f"{v:.4f}" for v in row))
print(f"share of edge C_Q from lowest 1 meV, 300 K: {near_share*100:.1f} %")
print(f"excess over T=0 value at eta=40: {excess*100:.4f} %")
print(f"area deficit at 77 K up to 300 meV: {deficit*100:.4f} %")
print("At the 300 K peak:")
print(f"  electron density: {n_pk*1e3:.2f} /um")
print(f"  C_ins: {c_ins:.4f} fF/um, C_gate: {c_gate:.4f} fF/um")
print(f"  C_body: {c_body:.4f} fF/um")
print(f"  C_gate with C_body: {c_gate_body:.4f} fF/um")
print(f"  nonparabolicity changes C_Q by {nonpar*100:+.1f} %")
print(f"  second subband adds {second*100:.1f} %")
print(f"  closed {length:g} nm wire changes C_Q by {(c_box/c_pk-1)*100:+.1f} %")
print(f"  ballistic, drain {drain_bias} V: C_Q times {c_bias/c_pk:.3f}")
print(f"  Coulomb energy at mean spacing, without gate screening: {coulomb*1e3:.1f} meV")
print(f"mobility {mobility:g} cm2/Vs (rough): tau = {tau*1e15:.1f} fs")
print(f"lifetime full width hbar/tau: {full_width*1e3:.2f} meV")
print(f"thermal full width: {thermal_width:.3f} kT")
print(f"widths equal at T = {T_cross:.1f} K")
print(f"cold gap 0.41 eV, bulk mass 0.026 m0: m = {cold_mass:.4f} m0")
print(f"  C_Q peak changes by {(np.sqrt(cold_mass/m_sub)-1)*100:+.1f} %")
print("tests ok")
```

Running it gives:

```
bulk mass 0.023 m0, gap 0.35 eV (rough)
wire radius 6.0 nm, insulator 4.0 nm
relative permittivity: insulator 15.0, wire 15.0
subband 1 edge above bulk edge: 178.9 meV
subband 2 above subband 1: 168.2 meV
subband mass: 0.0454 m0
F_-3/2 at edge: 0.38010
peak: eta = 1.1089, F_-3/2 = 0.44629
T = 300.0 K: kT = 25.8520 meV
  N = 99.066 /um, e^2N/kT = 0.6140 fF/um
  C_Q at edge: 0.2334 fF/um
  C_Q peak: 0.2740 fF/um at 28.669 meV
  peak with lifetime broadening: 0.2603 fF/um
T = 77.0 K: kT = 6.6353 meV
  N = 50.189 /um, e^2N/kT = 1.2119 fF/um
  C_Q at edge: 0.4606 fF/um
  C_Q peak: 0.5408 fF/um at 7.358 meV
  peak with lifetime broadening: 0.4508 fF/um
T = 4.2 K: kT = 0.3619 meV
  N = 11.722 /um, e^2N/kT = 5.1889 fF/um
  C_Q at edge: 1.9723 fF/um
  C_Q peak: 2.3158 fF/um at 0.401 meV
  peak with lifetime broadening: 0.6843 fF/um
C_Q in fF/um at T = 300, 77, 4.2, 0 K:
  mu = -50 meV: 0.0734, 0.0006, 0.0000, 0.0000
  mu = 0.1 meV: 0.2337, 0.4628, 2.1235, 5.5694
  mu = 1 meV: 0.2361, 0.4810, 1.9382, 1.7612
  mu = 10 meV: 0.2570, 0.5328, 0.5579, 0.5569
  mu = 100 meV: 0.1925, 0.1771, 0.1761, 0.1761
share of edge C_Q from lowest 1 meV, 300 K: 14.6 %
excess over T=0 value at eta=40: 0.0776 %
area deficit at 77 K up to 300 meV: 0.0202 %
At the 300 K peak:
  electron density: 106.56 /um
  C_ins: 1.6336 fF/um, C_gate: 0.2346 fF/um
  C_body: 1.2246 fF/um
  C_gate with C_body: 0.1969 fF/um
  nonparabolicity changes C_Q by +6.2 %
  second subband adds 2.5 %
  closed 100 nm wire changes C_Q by -4.2 %
  ballistic, drain 0.3 V: C_Q times 0.500
  Coulomb energy at mean spacing, without gate screening: 10.2 meV
mobility 3000 cm2/Vs (rough): tau = 77.5 fs
lifetime full width hbar/tau: 8.49 meV
thermal full width: 3.525 kT
widths equal at T = 28.0 K
cold gap 0.41 eV, bulk mass 0.026 m0: m = 0.0464 m0
  C_Q peak changes by +1.0 %
tests ok
```
